# How uniform trap depths turn Lorentzians into a 1/f band: a program that tests the result

```python
# RESULT UNDER TEST: independent oxide traps, uniform in depth x (0 < x < d),
# with relaxation time tau = tau0*exp(x/lam), give the one-sided spectrum
#   S_N(nu) = 4*A*D*kT*lam/w * [arctan(w*tau2) - arctan(w*tau1)],  w = 2*pi*nu,
# which is M/nu, M = A*D*kT*lam, for 1/tau2 << w << 1/tau1.
# A: area (cm2), D: trap density (cm^-3 eV^-1), lam: attenuation length (nm),
# tau1 = tau0, tau2 = tau0*exp(d/lam), N: number of carriers in the strip.
# Energies are in eV, depths in nm, times in s, frequencies in Hz.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

rng = np.random.default_rng(12345)
q = const.e
temperature = 300.0
kT = const.k * temperature / q
barrier, mass_ratio = 3.1, 0.42
tau0, depth_max, trap_density = 1e-10, 2.5, 1e17
width_cm, length_cm = 100e-4, 1e-4
area = width_cm * length_cm
sheet_density, mobility, current = 1e13, 100.0, 1e-3
NM_TO_CM = 1e-7


def two_kappa(height):
    """Decay constant of the tunnelling probability, 1/nm."""
    return 2 * np.sqrt(2 * mass_ratio * const.m_e * height * q) / const.hbar * 1e-9


lam = 1 / two_kappa(barrier)
tau2 = tau0 * np.exp(depth_max / lam)
M = area * trap_density * kT * lam * NM_TO_CM


def lorentzian(capture, emission, omega):
    total = capture + emission
    return 4 * capture * emission / total**3 / (1 + (omega / total)**2)


# --- One trap: periodogram of a simulated telegraph signal
cap, emi, dt, seg_len, n_seg = 2.0, 1.0, 0.01, 2**13, 512
dwells = np.empty(160000)
dwells[0::2] = rng.exponential(1 / cap, 80000)
dwells[1::2] = rng.exponential(1 / emi, 80000)
switch_times = np.cumsum(dwells)
sample_times = np.arange(seg_len * n_seg) * dt
assert switch_times[-1] > sample_times[-1]
signal = (np.searchsorted(switch_times, sample_times) % 2).astype(float)
signal = (signal - signal.mean()).reshape(n_seg, seg_len)
periodogram = 2 * dt / seg_len * np.mean(np.abs(np.fft.rfft(signal, axis=1))**2, axis=0)
bins = np.fft.rfftfreq(seg_len, dt)
pick = (bins > 0.4) & (bins < 0.6)
telegraph_ratio = periodogram[pick].mean() / lorentzian(cap, emi, 2 * np.pi * bins[pick]).mean()
assert abs(telegraph_ratio - 1) < 0.07      # statistical error is about 1.5 percent


# --- Two traps: joint master equation, with and without mutual blocking
def pair_spectrum(block, omega):
    rates = [(2.0, 1.0), (0.5, 0.7)]
    gen = np.zeros((4, 4))
    for state in range(4):
        occ = [state & 1, state >> 1]
        for trap in (0, 1):
            factor = block if occ[1 - trap] else 1.0
            rate = rates[trap][1] if occ[trap] else rates[trap][0] * factor
            gen[state ^ (1 << trap), state] += rate
            gen[state, state] -= rate
    system = gen.copy()
    system[0] = 1.0
    prob = np.linalg.solve(system, np.array([1.0, 0, 0, 0]))
    number = np.array([0.0, 1.0, 1.0, 2.0])
    start = prob * (number - number @ prob)
    return 4 * np.real(number @ np.linalg.solve(1j * omega * np.eye(4) - gen, start))


pair_sum = lorentzian(2.0, 1.0, 1.0) + lorentzian(0.5, 0.7, 1.0)
assert abs(pair_spectrum(1.0, 1.0) / pair_sum - 1) < 1e-10
blocked_ratio = pair_spectrum(0.1, 1.0) / pair_sum
assert abs(blocked_ratio - 1) > 0.1


# --- Tunnelling decay: level width from a lattice Green function
def level_width(n_sites, step_nm=0.01, lead_energy=0.1):
    hop = const.hbar**2 / (2 * mass_ratio * const.m_e * (step_nm * 1e-9)**2) / q
    z = lead_energy - 2 * hop
    green = (z - 1j * np.sqrt(4 * hop**2 - z**2)) / (2 * hop**2)
    for _ in range(n_sites):
        green = 1 / (-barrier - 2 * hop - hop**2 * green)
    return -2 * hop**2 * green.imag


lam_lattice = 0.5 / np.log(level_width(100) / level_width(150))
assert abs(lam_lattice / lam - 1) < 2e-3    # lattice error is of order 1e-4

# --- Energy sum of the occupancy variance
energy_sum = quad(lambda E: 0.25 / np.cosh(E / (2 * kT))**2, -30 * kT, 30 * kT,
                  points=[0.0])[0]
assert abs(energy_sum / kT - 1) < 1e-8

# --- Explicit sum over trap energies and depths
n_depth = 1500
dx = depth_max / n_depth
depths = (np.arange(n_depth) + 0.5) * dx
energies = np.linspace(-20 * kT, 20 * kT, 81)
dE = energies[1] - energies[0]
filled = 1 / (1 + np.exp(energies / kT))[:, None]


def trap_sum(freq, eta=0.0, field=0.0, energy_dep=False, activation=0.0, profile=False):
    """field in V/nm, activation in eV, eta in 1/nm (density ~ exp(eta*x))."""
    height = barrier - field * depths[None, :] - (energies[:, None] if energy_dep else 0.0)
    decay = two_kappa(height) * np.ones((len(energies), 1))
    log_tau = (np.cumsum(decay, axis=1) - decay / 2) * dx + activation / kT
    gamma = np.exp(-log_tau) / tau0
    terms = lorentzian(gamma * filled, gamma * (1 - filled), 2 * np.pi * freq)
    terms = terms * np.exp(eta * depths) * area * trap_density * dE * dx * NM_TO_CM
    return terms.sum(axis=0) if profile else terms.sum()


def band_formula(freq):
    w = 2 * np.pi * freq
    return 4 * M / w * (np.arctan(w * tau2) - np.arctan(w * tau0))


def exponent_formula(freq):
    a, b = 2 * np.pi * freq * tau2, 2 * np.pi * freq * tau0
    return 1 - (a / (1 + a * a) - b / (1 + b * b)) / (np.arctan(a) - np.arctan(b))


def exponent_numeric(func, freq, h=0.01):
    return -np.log(func(freq * np.exp(h)) / func(freq * np.exp(-h))) / (2 * h)


table = []
for freq in (1e-5, 1e-3, 1.0, 1e3, 1e6, 1e9, 1e10):
    direct, slope = trap_sum(freq), exponent_numeric(trap_sum, freq)
    assert abs(direct / band_formula(freq) - 1) < 1e-3
    assert abs(slope - exponent_formula(freq)) < 1e-3
    table.append((freq, direct, direct * freq / M, slope))

edge = np.tan(0.05 * np.pi / 2)
nu_low, nu_high = 1 / (edge * 2 * np.pi * tau2), edge / (2 * np.pi * tau0)
for freq in (nu_low, nu_high):
    assert abs(trap_sum(freq) * freq / M - 0.95) < 1e-3

log_nu = np.linspace(np.log(1e-8), np.log(1e14), 201)
variance_numeric = sum(trap_sum(np.exp(u)) * np.exp(u) for u in log_nu) * (log_nu[1] - log_nu[0])
variance = area * trap_density * kT * depth_max * NM_TO_CM
assert abs(variance_numeric / variance - 1) < 2e-3

# --- Slice of depth read at one frequency
slice_width = 2 * np.arccosh(2) * lam
slice_centre = {f: -lam * np.log(2 * np.pi * f * tau0) for f in (1.0, 1e3)}
for freq, centre in slice_centre.items():
    prof = trap_sum(freq, profile=True) / np.exp(depths / lam)  # spectrum per unit tau
    prof = prof * np.exp(depths / lam)                          # spectrum per unit depth
    inside = depths[prof > prof.max() / 2]
    assert abs(depths[np.argmax(prof)] - centre) < 2 * dx
    assert abs(inside[-1] - inside[0] + dx - slice_width) < 3 * dx

# --- Other distributions: exponential depth density, and uniform tau
eta_lam = 0.2
eta = eta_lam / lam
slope_exp = exponent_numeric(lambda f: trap_sum(f, eta=eta), 1e3)
assert abs(slope_exp - (1 + eta_lam)) < 2e-3
predicted = M / 1e3 * np.exp(eta * slice_centre[1e3]) / np.cos(np.pi * eta_lam / 2)
assert abs(trap_sum(1e3, eta=eta) / predicted - 1) < 2e-3
taus = np.exp(np.linspace(np.log(tau0), np.log(tau2), 4001))
slope_uniform_tau = exponent_numeric(
    lambda f: np.sum(taus * taus / (1 + (2 * np.pi * f * taus)**2)), 1e3)
assert slope_uniform_tau > 1.8


# --- Sample-to-sample spread from random trap placement, at 1 Hz
def random_samples(sample_area, count):
    mean_traps = sample_area * trap_density * 24 * kT * depth_max * NM_TO_CM
    out = np.empty(count)
    for i in range(count):
        n = rng.poisson(mean_traps)
        occ = 1 / (1 + np.exp(rng.uniform(-12, 12, n)))
        tau = tau0 * np.exp(rng.uniform(0, depth_max, n) / lam)
        out[i] = np.sum(4 * occ * (1 - occ) * tau / (1 + (2 * np.pi * tau)**2))
    return out


small_area = 1e-4 * 0.1e-4
spreads = []
for sample_area, count in ((area, 600), (small_area, 6000)):
    m_here = M * sample_area / area
    spread = 1 / np.sqrt(3 * np.pi**2 * m_here)
    draws = random_samples(sample_area, count)
    assert abs(draws.mean() / m_here - 1) < 5 * spread / np.sqrt(count) + 1e-3
    measured = draws.std() / draws.mean()
    assert abs(measured / spread - 1) < 0.15    # statistical error of a few percent
    spreads.append((spread, measured))

# --- Current noise of the strip
carriers = sheet_density * area
relative_1hz = M / carriers**2
sheet_res = 1 / (q * mobility * sheet_density)
strip_res = sheet_res * length_cm / width_cm
thermal = 4 * const.k * temperature / (strip_res * current**2)
crossing = relative_1hz / thermal
rms_electrons = np.sqrt(M * np.log(1e3))
rms_numeric = np.sqrt(quad(lambda u: trap_sum(np.exp(u)) * np.exp(u), 0, np.log(1e3),
                           epsrel=1e-5)[0])
assert abs(rms_numeric / rms_electrons - 1) < 1e-3

# --- Neglected effects
ratio_energy = trap_sum(1.0, energy_dep=True) / M
ratio_field = trap_sum(1.0, field=0.1) / M
activations = (np.arange(40) + 0.5) * 0.5 / 40
ratio_act = {f: np.mean([trap_sum(f, activation=a) for a in activations]) * f / M
             for f in (1.0, 1e3)}
mobility_factor = {}
for scattering in (1e3, 1e4):               # V s/C
    factor = 1 + scattering * mobility * q * sheet_density
    new_mobility = 1 / (1 / mobility + scattering * q / area)
    change = 1 - (carriers - 1) * new_mobility / (carriers * mobility)
    assert abs(change * carriers / factor - 1) < 1e-5
    mobility_factor[scattering] = factor**2

contact_resistivity = 1e-7                  # ohm cm2
contact_res = np.sqrt(contact_resistivity * sheet_res) / width_cm
step = np.sqrt(contact_resistivity / sheet_res) / 1000
ladder = np.inf
for _ in range(10000):
    ladder = 1 / (1 / ladder + width_cm * step / contact_resistivity) + sheet_res * step / width_cm
assert abs(ladder / contact_res - 1) < 2e-3
dilution = (strip_res / (strip_res + 2 * contact_res))**2
oxide_nm = 100.0
image_factor = (1 - slice_centre[1.0] / oxide_nm)**2

layer = 2.0                                 # nm, between metal and silicon
xs = np.linspace(0, layer, 2001)
slowest = np.max(tau0 / (np.exp(-xs / lam) + np.exp(-(layer - xs) / lam)))
assert abs(slowest / (tau0 / 2 * np.exp(layer / (2 * lam))) - 1) < 1e-9

# --- Printed numbers
print(f"temperature {temperature:.0f} K, kT = {kT:.5f} eV")
print(f"barrier {barrier} eV, tunnelling mass {mass_ratio} m_e, tau0 = {tau0:.1e} s")
print(f"trap density {trap_density:.1e} cm^-3 eV^-1 to depth {depth_max} nm")
print(f"strip {width_cm*1e4:.0f} um x {length_cm*1e4:.0f} um, area {area:.1e} cm2")
print(f"sheet density {sheet_density:.1e} cm^-2, mobility {mobility:.0f} cm2/Vs")
print(f"telegraph simulation / Lorentzian = {telegraph_ratio:.3f}")
print(f"blocked pair / sum of two Lorentzians = {blocked_ratio:.3f}")
print(f"attenuation length = {lam:.5f} nm (lattice {lam_lattice:.5f} nm)")
print(f"depth range d/lambda = {depth_max/lam:.2f}")
print(f"longest time tau2 = {tau2:.1f} s")
print(f"corner frequencies = {1/(2*np.pi*tau2):.3e} Hz and {1/(2*np.pi*tau0):.3e} Hz")
print(f"5 percent band = {nu_low:.3e} Hz to {nu_high:.3e} Hz")
print(f"width of that band = {np.log10(nu_high/nu_low):.2f} decades")
print(f"M = {M:.3f} (electrons squared)")
print(f"total variance = {variance:.1f}, integrated spectrum = {variance_numeric:.1f}")
print("frequency Hz | S_N 1/Hz | S_N*nu/M | local exponent")
for row in table:
    print(f"  {row[0]:.0e} | {row[1]:.4e} | {row[2]:.5f} | {row[3]:.4f}")
print(f"slice centre at 1 Hz = {slice_centre[1.0]:.3f} nm, at 1 kHz = {slice_centre[1e3]:.3f} nm")
print(f"slice full width at half maximum = {slice_width:.3f} nm")
print(f"exponent for eta*lambda = {eta_lam}: {slope_exp:.4f} at 1 kHz")
print(f"exponent for uniform tau: {slope_uniform_tau:.3f} at 1 kHz")
print(f"carriers N = {carriers:.2e}")
print(f"relative current noise S_I/I^2 at 1 Hz = {relative_1hz:.3e} 1/Hz")
print(f"rms trapped number, 1 Hz to 1 kHz = {rms_electrons:.2f} electrons")
print(f"rms relative current, same band = {rms_electrons/carriers:.3e}")
print(f"sheet resistance {sheet_res:.0f} ohm/sq, strip resistance {strip_res:.2f} ohm")
print(f"current {current*1e3:.0f} mA, strip voltage {strip_res*current*1e3:.1f} mV")
print(f"relative thermal noise = {thermal:.3e} 1/Hz, crossing at {crossing:.0f} Hz")
print(f"spread, large strip: formula {spreads[0][0]:.4f}, sampled {spreads[0][1]:.4f}")
print(f"spread, {small_area:.0e} cm2 strip: formula {spreads[1][0]:.3f}, sampled {spreads[1][1]:.3f}")
print(f"M of the small strip = {M*small_area/area:.4f}")
print(f"noise factor, energy-dependent barrier, 1 Hz = {ratio_energy:.4f}")
print(f"noise factor, oxide field 1 MV/cm, 1 Hz = {ratio_field:.4f}")
print(f"noise factor, activation 0-0.5 eV: 1 Hz {ratio_act[1.0]:.3f}, 1 kHz {ratio_act[1e3]:.3f}")
print(f"noise factor, mobility term, 1e3 V s/C = {mobility_factor[1e3]:.2f}")
print(f"noise factor, mobility term, 1e4 V s/C = {mobility_factor[1e4]:.2f}")
print(f"contact resistivity {contact_resistivity:.0e} ohm cm2, each contact {contact_res:.2f} ohm")
print(f"noise factor, two quiet contacts = {dilution:.3f}")
print(f"noise factor, conductor above {oxide_nm:.0f} nm oxide, 1 Hz = {image_factor:.3f}")
print(f"{layer:.0f} nm layer under metal: slowest time {slowest:.2e} s")
print(f"lowest corner of that layer = {1/(2*np.pi*slowest):.2e} Hz")
print("checks complete")
```

Printed output:

```
temperature 300 K, kT = 0.02585 eV
barrier 3.1 eV, tunnelling mass 0.42 m_e, tau0 = 1.0e-10 s
trap density 1.0e+17 cm^-3 eV^-1 to depth 2.5 nm
strip 100 um x 1 um, area 1.0e-06 cm2
sheet density 1.0e+13 cm^-2, mobility 100 cm2/Vs
telegraph simulation / Lorentzian = 0.997
blocked pair / sum of two Lorentzians = 0.425
attenuation length = 0.08553 nm (lattice 0.08554 nm)
depth range d/lambda = 29.23
longest time tau2 = 494.3 s
corner frequencies = 3.220e-04 Hz and 1.592e+09 Hz
5 percent band = 4.091e-03 Hz to 1.253e+08 Hz
width of that band = 10.49 decades
M = 22.112 (electrons squared)
total variance = 646.3, integrated spectrum = 646.3
frequency Hz | S_N 1/Hz | S_N*nu/M | local exponent
  1e-05 | 4.3705e+04 | 0.01977 | 0.0006
  1e-03 | 1.7727e+04 | 0.80170 | 0.7683
  1e+00 | 2.2107e+01 | 0.99980 | 0.9998
  1e+03 | 2.2112e-02 | 1.00000 | 1.0000
  1e+06 | 2.2103e-05 | 0.99960 | 1.0004
  1e+09 | 1.4215e-08 | 0.64287 | 1.4461
  1e+10 | 2.2217e-10 | 0.10048 | 1.9835
slice centre at 1 Hz = 1.812 nm, at 1 kHz = 1.221 nm
slice full width at half maximum = 0.225 nm
exponent for eta*lambda = 0.2: 1.2000 at 1 kHz
exponent for uniform tau: 1.933 at 1 kHz
carriers N = 1.00e+07
relative current noise S_I/I^2 at 1 Hz = 2.211e-13 1/Hz
rms trapped number, 1 Hz to 1 kHz = 12.36 electrons
rms relative current, same band = 1.236e-06
sheet resistance 6242 ohm/sq, strip resistance 62.42 ohm
current 1 mA, strip voltage 62.4 mV
relative thermal noise = 2.654e-16 1/Hz, crossing at 833 Hz
spread, large strip: formula 0.0391, sampled 0.0411
spread, 1e-09 cm2 strip: formula 1.236, sampled 1.230
M of the small strip = 0.0221
noise factor, energy-dependent barrier, 1 Hz = 0.9999
noise factor, oxide field 1 MV/cm, 1 Hz = 1.0307
noise factor, activation 0-0.5 eV: 1 Hz 0.995, 1 kHz 0.738
noise factor, mobility term, 1e3 V s/C = 1.35
noise factor, mobility term, 1e4 V s/C = 6.77
contact resistivity 1e-07 ohm cm2, each contact 2.50 ohm
noise factor, two quiet contacts = 0.857
noise factor, conductor above 100 nm oxide, 1 Hz = 0.964
2 nm layer under metal: slowest time 5.98e-06 s
lowest corner of that layer = 2.66e+04 Hz
checks complete
```
